**Druyvesteyn distribution: formulas against exact two-body collisions**

For electrons in a steady uniform field E that collide only elastically with cold atoms at constant momentum-transfer cross section σ, the isotropic velocity-space density is f0 = A exp(−ε²/ε0²), with ε0 = eEλ√(M/3m), to leading order in m/M. Here ε is the electron energy, m and M are the electron and atom masses, N is the atom density and λ = 1/(Nσ). The program asserts the collisional momentum and energy losses from two-body kinematics, and the moments, tail fraction and power balance by quadrature. It also asserts that Monte Carlo runs at M/m = 300 reproduce the predicted energies, drift, tail fraction and anisotropy within 3 to 12%, for isotropic and forward-biased scattering; the printed differences are below 2%. A further run tests the mean energy in a warm gas. For helium at 5 Torr, 500 K and 3 V/cm, with a rough constant cross section, the output gives ε0 = 2.36 eV and, with the atoms taken at rest, a mean energy of 1.74 eV. The remaining lines estimate the effects of gas temperature, a cross section that starts above the constant one and falls with energy, inelastic loss and electron-electron collisions, and the length and frequency scales of energy relaxation. The fall by itself raises the mean energy, but the higher starting value outweighs it here. The inelastic estimate takes the atoms at rest and ignores depletion of the tail by the inelastic collisions; depletion lowers the inelastic share and raises the field at which it reaches 1%.

## Numerical check

```python
"""
Result under test: electrons in a steady uniform field E, colliding only
elastically with cold atoms at constant momentum-transfer cross section sigma,
have the isotropic velocity-space density
    f0 = A exp(-(energy/eps0)^2),   eps0 = e E lam sqrt(M/(3 m)),
with lam = 1/(N sigma), N the atom density, m and M electron and atom masses.
The result is the leading order in m/M.

The Monte Carlo part uses units m = 1, lam = 1, e E = 1, so eps0 = sqrt(M/3).
It follows exact two-body collisions and assumes none of the derived formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import gamma, gammaincc


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


def log_density(root_energy, eps0, kT=0.0, sigma_ratio=None):
    """ln f0 on a grid of sqrt(energy), for a warm gas and a varying sigma.
    sigma_ratio(energy) is sigma(energy) over the constant used in eps0."""
    energy = root_energy**2
    ratio = 1.0 if sigma_ratio is None else sigma_ratio(energy)
    slope = -2*energy*ratio**2 / (2*energy*ratio**2*kT + eps0**2)
    return cumulative_trapezoid(slope*2*root_energy, root_energy, initial=0)


def mean_energy(root_energy, log_f):
    weight = root_energy**2 * np.exp(log_f)
    return (trapezoid(weight*root_energy**2, root_energy)
            / trapezoid(weight, root_energy))


def simulate(M, forward, gas_kT, seed, count=2000, settle=200.0, run=350.0):
    """Electron swarm with null collisions; samples are time averages.
    forward=True: angular law (1+cos chi)/2, mean cosine 1/3, with the total
    cross section raised by 3/2 so that the momentum-transfer one stays 1."""
    rng = np.random.default_rng(seed)
    eps0 = np.sqrt(M/3)
    speed_cap = 2.2*np.sqrt(2*eps0)
    rate = speed_cap*(1.5 if forward else 1.0)
    v = np.zeros((count, 3))
    v[:, 0] = np.sqrt(eps0)
    atoms = np.zeros((count, 3))
    sums = np.zeros(4)
    shell_cos, shell_count, samples = 0.0, 0, 0
    first_sample = int(settle*rate)
    for step in range(int((settle + run)*rate)):
        v[:, 2] += rng.exponential(1/rate, count)
        if step >= first_sample:
            energy = 0.5*np.einsum('ij,ij->i', v, v)
            sums += (energy.sum(), energy @ energy, v[:, 2].sum(),
                     np.count_nonzero(energy > eps0))
            shell = np.abs(energy/eps0 - 1) < 0.1
            shell_cos += (v[shell, 2]/np.sqrt(2*energy[shell])).sum()
            shell_count += np.count_nonzero(shell)
            samples += count
        if gas_kT > 0:
            atoms = rng.normal(size=(count, 3))*np.sqrt(gas_kT/M)
        relative = v - atoms
        speed = np.sqrt(np.einsum('ij,ij->i', relative, relative))
        hit = np.nonzero(rng.random(count)*speed_cap < speed)[0]
        g, s = relative[hit], speed[hit][:, None]
        u = g/s
        draw = rng.random((len(hit), 1))
        cosine = 2*np.sqrt(draw) - 1 if forward else 2*draw - 1
        side = rng.normal(size=(len(hit), 3))
        side -= np.einsum('ij,ij->i', side, u)[:, None]*u
        side /= np.sqrt(np.einsum('ij,ij->i', side, side))[:, None]
        turned = cosine*u + np.sqrt(1 - cosine**2)*side
        v[hit] = atoms[hit] + (g + M*s*turned)/(1 + M)
    return np.append(sums/samples, shell_cos/shell_count)


# ---- physical input: helium-rich processing gas, rough cross section ----
e, m, kB = const.e, const.m_e, const.k
M = const.physical_constants['alpha particle mass'][0] + 2*m
pressure_torr, gas_T, field_Vcm, sigma = 5.0, 500.0, 3.0, 6.5e-20
N = pressure_torr*const.torr/(kB*gas_T)
lam = 1/(N*sigma)


def energy_scale_eV(field_in_Vcm):
    return field_in_Vcm*100*lam*np.sqrt(M/(3*m))


E = field_Vcm*100
eps0 = energy_scale_eV(field_Vcm)
v0 = np.sqrt(2*eps0*e/m)
mean = eps0*gamma(5/4)/gamma(3/4)
drift = 2*np.sqrt(np.pi)/(3*gamma(3/4))*e*E*lam/(m*v0)

# ---- test: energy and momentum loss from explicit two-body kinematics ----
nodes, weights = np.polynomial.legendre.leggauss(20)
for bias in (0.0, 1.0):
    law = weights*(1 + bias*nodes)/2
    along = (m + M*nodes)/(m + M)
    across = M*np.sqrt(1 - nodes**2)/(m + M)
    energy_loss = law @ (1 - along**2 - across**2)
    momentum_loss = law @ (1 - along)
    transfer = 1 - bias/3
    assert close(energy_loss, 2*m/M*transfer, 1e-3)
    assert close(momentum_loss, transfer, 1e-3)

# ---- test: moments, tail and power balance by quadrature ----
def integral(power, low=0.0):
    return quad(lambda x: x**power*np.exp(-x**2), low, 10, epsabs=1e-13)[0]


norm = integral(0.5)
assert close(mean/eps0, integral(1.5)/norm, 1e-7)
assert close(0.75, integral(2.5)/norm, 1e-7)
tail_5eV = gammaincc(0.75, (5/eps0)**2)
assert close(tail_5eV, integral(0.5, 5/eps0)/norm, 1e-5)
elastic_power = 2*m/M/lam*v0*eps0*e*integral(2.0)/norm
assert close(e*E*drift, elastic_power, 1e-7)

# ---- test: closed form for a warm gas against numerical integration ----
mc_M, mc_kT = 300.0, 2.0
mc_eps0 = np.sqrt(mc_M/3)
mc_root = np.linspace(0, np.sqrt(12*mc_eps0), 6001)
warm_log = log_density(mc_root, mc_eps0, mc_kT)
mc_energy = mc_root**2
closed = (-mc_energy/mc_kT + mc_eps0**2/(2*mc_kT**2)
          * np.log1p(2*mc_energy*mc_kT/mc_eps0**2))
assert np.max(np.abs(closed - warm_log)) < 1e-4

# ---- test: Monte Carlo; tolerances cover noise, order m/M, shell width ----
predicted = np.array([
    mc_eps0*gamma(5/4)/gamma(3/4),
    0.75*mc_eps0**2,
    2*np.sqrt(np.pi)/(3*gamma(3/4))/np.sqrt(2*mc_eps0),
    gammaincc(0.75, 1.0),
    2*np.sqrt(3/mc_M)/3])
isotropic = simulate(mc_M, False, 0.0, 11)
forward = simulate(mc_M, True, 0.0, 12)
warm = simulate(mc_M, False, mc_kT, 13)
shape_predicted = predicted[1]/predicted[0]**2
for result in (isotropic, forward):
    assert close(result[0], predicted[0], 0.03)
    assert close(result[1]/result[0]**2, shape_predicted, 0.03)
    assert close(result[2], predicted[2], 0.05)
    assert close(result[3], predicted[3], 0.06)
    assert close(result[4], predicted[4], 0.12)
warm_predicted = mean_energy(mc_root, warm_log)
assert close(warm[0], warm_predicted, 0.04)
assert warm_predicted > 1.1*predicted[0]

# ---- size of neglected effects for the example ----
root = np.linspace(0, np.sqrt(40.0), 8001)
kT_eV = kB*gas_T/e
mean_grid = mean_energy(root, log_density(root, eps0))
assert close(mean_grid, mean, 1e-5)
mean_warm = mean_energy(root, log_density(root, eps0, kT_eV))


def falling(energy):
    """Rough model shape of helium's cross section, relative to sigma."""
    return 7.0e-20/sigma/(1 + (energy/14.0)**2)


mean_falling = mean_energy(root, log_density(root, eps0, 0.0, falling))
threshold, sigma_inelastic = 19.8, 3e-21


def inelastic_share(field_in_Vcm, ratio):
    """Inelastic over elastic power, tail cut at 40 eV, no depletion."""
    f = np.exp(log_density(root, energy_scale_eV(field_in_Vcm), 0.0, ratio))
    energy = root**2
    elastic = trapezoid(2*m/M*sigma*ratio(energy)*energy**2*f*2*root, root)
    above = energy >= threshold
    lost = trapezoid((threshold*sigma_inelastic*energy*f*2*root)[above],
                     root[above])
    return lost/elastic


share_constant = inelastic_share(field_Vcm, np.ones_like)
share_falling = inelastic_share(field_Vcm, falling)
field_limit = brentq(lambda x: np.log(inelastic_share(x, falling)/0.01), 2, 10)

speed_mean = np.sqrt(2*mean*e/m)
energy_rate = 2*m/M*speed_mean/lam
relax_length = lam*np.sqrt(M/(6*m))
density = 1e15
debye = np.sqrt(const.epsilon_0*(2/3)*mean*e/(density*e**2))
coulomb_log = np.log(12*np.pi*density*debye**3)
coulomb_rate = (density*e**4*coulomb_log
                / (4*np.pi*const.epsilon_0**2*m**2*speed_mean**3))
coulomb_ratio = coulomb_rate/energy_rate
maxwell_tail = gammaincc(1.5, 5/(2*mean/3))

print("EXAMPLE: helium-rich gas, rough constant cross section")
print(f"pressure = {pressure_torr:.1f} Torr, gas temperature = {gas_T:.0f} K")
print(f"field = {field_Vcm:.1f} V/cm")
print(f"cross section = {sigma*1e4:.2e} cm2")
print(f"mass ratio M/m = {M/m:.1f}")
print(f"gas density N = {N*1e-6:.3e} cm^-3")
print(f"reduced field E/N = {E/N*1e21:.3f} Td")
print(f"mean free path lam = {lam*1e3:.4f} mm")
print(f"energy gained along one lam, eE lam = {E*lam:.5f} eV")
print(f"sqrt(M/3m) = {np.sqrt(M/(3*m)):.3f}")
print(f"energy scale eps0 = {eps0:.4f} eV")
print(f"constant in exponent 1/eps0^2 = {1/eps0**2:.4f} eV^-2")
print(f"mean energy / eps0 = {gamma(5/4)/gamma(3/4):.5f}")
print(f"mean energy = {mean:.4f} eV = {mean*e:.4e} J")
print(f"speed scale v0 = {v0:.4e} m/s")
print(f"drift speed = {drift:.4e} m/s")
print(f"mobility = {drift/E*1e4:.4e} cm2/Vs")
print(f"power from field per electron = {E*drift:.4e} eV/s")
print(f"elastic power loss per electron = {elastic_power/e:.4e} eV/s")
print(f"f1/f0 at energy eps0 = {2*np.sqrt(3*m/M):.4f}")
print(f"fraction above 5 eV, atoms at rest = {tail_5eV:.3e}")
print(f"same, Maxwell with equal mean energy = {maxwell_tail:.3e}")
print("MONTE CARLO at M/m = 300, units m = lam = eE = 1")
print("columns: formula, isotropic scattering, forward-biased scattering")
labels = ("mean energy", "mean squared energy", "drift speed",
          "fraction above eps0", "mean cosine near eps0")
for i, label in enumerate(labels):
    print(f"{label}: {predicted[i]:.4f} {isotropic[i]:.4f} {forward[i]:.4f}")
print(f"<e^2>/<e>^2: {shape_predicted:.4f} "
      f"{isotropic[1]/isotropic[0]**2:.4f} {forward[1]/forward[0]**2:.4f}")
print(f"warm gas, kT = {mc_kT/mc_eps0:.2f} eps0, mean energy: "
      f"formula {warm_predicted:.4f}, simulated {warm[0]:.4f}")
print("NEGLECTED EFFECTS in the example (inelastic: cold gas, no depletion)")
print(f"gas kT = {kT_eV:.4f} eV")
print(f"mean energy shift, warm gas = {100*(mean_warm/mean-1):+.2f} %")
print("mean energy shift, cross section higher at first, then falling = "
      f"{100*(mean_falling/mean-1):+.2f} %")
print(f"inelastic threshold (rough) = {threshold:.1f} eV")
print(f"inelastic ceiling (rough) = {sigma_inelastic*1e4:.1e} cm2")
print(f"inelastic/elastic power, constant sigma = {share_constant:.1e}")
print(f"inelastic/elastic power, falling sigma = {share_falling:.1e}")
print(f"field where the latter reaches 1 %, no depletion = {field_limit:.2f} V/cm")
print(f"energy relaxation length = {relax_length*1e3:.2f} mm")
print(f"energy relaxation rate = {energy_rate:.3e} s^-1")
print(f"same over 2 pi = {energy_rate/(2*np.pi)*1e-6:.3f} MHz")
print(f"electron density assumed = {density*1e-6:.1e} cm^-3")
print(f"Coulomb logarithm = {coulomb_log:.2f}")
print(f"electron-electron / energy relaxation rate = {coulomb_ratio:.4f}")
print("density where they are equal (logarithm held) = "
      f"{density*1e-6/coulomb_ratio:.1e} cm^-3")
print("verified")
```

Running it gives:

```
EXAMPLE: helium-rich gas, rough constant cross section
pressure = 5.0 Torr, gas temperature = 500 K
field = 3.0 V/cm
cross section = 6.50e-16 cm2
mass ratio M/m = 7296.3
gas density N = 9.656e+16 cm^-3
reduced field E/N = 3.107 Td
mean free path lam = 0.1593 mm
energy gained along one lam, eE lam = 0.04780 eV
sqrt(M/3m) = 49.316
energy scale eps0 = 2.3571 eV
constant in exponent 1/eps0^2 = 0.1800 eV^-2
mean energy / eps0 = 0.73967
mean energy = 1.7435 eV = 2.7934e-19 J
speed scale v0 = 9.1057e+05 m/s
drift speed = 8.9021e+03 m/s
mobility = 2.9674e+05 cm2/Vs
power from field per electron = 2.6706e+06 eV/s
elastic power loss per electron = 2.6706e+06 eV/s
f1/f0 at energy eps0 = 0.0406
fraction above 5 eV, atoms at rest = 5.947e-03
same, Maxwell with equal mean energy = 3.505e-02
MONTE CARLO at M/m = 300, units m = lam = eE = 1
columns: formula, isotropic scattering, forward-biased scattering
mean energy: 7.3967 7.4372 7.4253
mean squared energy: 75.0000 75.9305 75.7417
drift speed: 0.2156 0.2144 0.2160
fraction above eps0: 0.2600 0.2624 0.2626
mean cosine near eps0: 0.0667 0.0655 0.0658
<e^2>/<e>^2: 1.3708 1.3728 1.3738
warm gas, kT = 0.20 eps0, mean energy: formula 9.2184, simulated 9.2070
NEGLECTED EFFECTS in the example (inelastic: cold gas, no depletion)
gas kT = 0.0431 eV
mean energy shift, warm gas = +2.09 %
mean energy shift, cross section higher at first, then falling = -3.41 %
inelastic threshold (rough) = 19.8 eV
inelastic ceiling (rough) = 3.0e-17 cm2
inelastic/elastic power, constant sigma = 3.5e-28
inelastic/elastic power, falling sigma = 2.3e-08
field where the latter reaches 1 %, no depletion = 4.17 V/cm
energy relaxation length = 5.56 mm
energy relaxation rate = 1.347e+06 s^-1
same over 2 pi = 0.214 MHz
electron density assumed = 1.0e+09 cm^-3
Coulomb logarithm = 13.33
electron-electron / energy relaxation rate = 0.0166
density where they are equal (logarithm held) = 6.0e+10 cm^-3
verified
```
